**Weak-contrast permittivity of an isotropic mixture: field solution and mixing formulas**

The program tests \(\varepsilon^*=m-V/(3m)\) to second order, where \(m\) and \(V\) are the mean and variance of the local relative permittivity. It asserts the second- and third-order coefficients of the Maxwell Garnett, Bruggeman and Looyenga formulas by high-precision numerical differentiation. A finite-difference field solution in a random two-phase cell gives a coefficient of 0.3331, averaged over three field directions, against the derived 1/3. Laminates give 0 along the layers and 1 across them, and a scan over laminates asserts the remainder bound, which they approach to a ratio of 0.9989. For 20 vol% silica in polyethylene, the weak-contrast value is 2.5679 and the field solution, at a sampled filler fraction of 0.1998, gives 2.5745. The program also asserts the Maxwell-Wagner relaxation frequency of the Maxwell Garnett formula against the numerically located loss peak. The last part of the output sizes water shells, voids, layering, heating and conduction for the same composite.

## Numerical check

```python
"""
Result under test: a statistically isotropic 3D mixture of weak contrast has
    eps_eff = m - V/(3 m) + third order,
m = mean and V = variance of the local relative permittivity, and the
Maxwell Garnett, Bruggeman and Looyenga formulas share this expansion.
Symbols: f = volume fraction of phase 2 (filler), eps1 = host, eps2 = filler,
delta = local permittivity minus m, s = max|delta|/m.
The reference is a finite-difference solution of div(eps E) = 0, curl E = 0.
"""
import numpy as np
import mpmath as mp
from scipy.constants import epsilon_0
from scipy.optimize import minimize_scalar


def show(label, value, unit="1", digits=4):
    print(f"{label}: {value:.{digits}f} [{unit}]")


# ---------- mixing formulas ----------
def weak(eps, frac):
    mean = sum(p * e for p, e in zip(frac, eps))
    var = sum(p * (e - mean) ** 2 for p, e in zip(frac, eps))
    return mean - var / (3 * mean)


def maxwell_garnett(host, incl, f):
    beta = f * (incl - host) / (incl + 2 * host)
    return host * (1 + 2 * beta) / (1 - beta)


def bruggeman(eps, frac):
    x = sum(p * e for p, e in zip(frac, eps))
    for _ in range(200):
        w = [p / (e + 2 * x) for p, e in zip(frac, eps)]
        x = sum(a * e for a, e in zip(w, eps)) / sum(w)
    residual = sum(p * (e - x) / (e + 2 * x) for p, e in zip(frac, eps))
    assert abs(residual) < 1e-12
    return x


def looyenga(eps, frac):
    third = mp.mpf(1) / 3 if isinstance(eps[0], mp.mpf) else 1 / 3
    return sum(p * e ** third for p, e in zip(frac, eps)) ** 3


# ---------- expansion coefficients by high-precision differences ----------
mp.mp.dps = 60
step = mp.mpf(10) ** -10


def coefficients(func):
    a, b, c = func(step), func(-step), func(mp.mpf(0))
    d, e = func(2 * step), func(-2 * step)
    first = (a - b) / (2 * step)
    second = (a + b - 2 * c) / (2 * step ** 2)
    third = (d - 2 * a + 2 * b - e) / (12 * step ** 3)
    return first, second, third


mean0 = mp.mpf(2)
tol = mp.mpf(10) ** -12
for text in ("0.1", "0.35", "0.8"):
    f = mp.mpf(text)
    d1, d2 = -f, 1 - f                      # unit step between the phases
    v = f * (1 - f)
    for swapped in (False, True):
        if swapped:
            got = coefficients(lambda t: maxwell_garnett(
                mean0 + t * d2, mean0 + t * d1, 1 - f))
            expected3 = v * (3 - 4 * f) / (9 * mean0 ** 2)
        else:
            got = coefficients(lambda t: maxwell_garnett(
                mean0 + t * d1, mean0 + t * d2, f))
            expected3 = v * (1 - 4 * f) / (9 * mean0 ** 2)
        assert abs(got[0]) < tol
        assert abs(got[1] + v / (3 * mean0)) < tol
        assert abs(got[2] - expected3) < tol

fractions3 = [mp.mpf("0.5"), mp.mpf("0.3"), mp.mpf("0.2")]
raw = [mp.mpf(-1), mp.mpf("0.4"), mp.mpf(2)]
shift = sum(p * r for p, r in zip(fractions3, raw))
dev = [r - shift for r in raw]
var3 = sum(p * d ** 2 for p, d in zip(fractions3, dev))
skew3 = sum(p * d ** 3 for p, d in zip(fractions3, dev))
for formula, c3 in ((bruggeman, mp.mpf(1) / 9), (looyenga, mp.mpf(5) / 27)):
    got = coefficients(lambda t: formula([mean0 + t * d for d in dev],
                                         fractions3))
    assert abs(got[0]) < tol
    assert abs(got[1] + var3 / (3 * mean0)) < tol
    assert abs(got[2] - c3 * skew3 / mean0 ** 2) < tol


# ---------- field solution in a periodic cell ----------
def solve_cell(faces, axis):
    """Unit mean field along axis; faces[a] = permittivity on a-faces.
    Returns effective permittivity and mean square field fluctuation."""
    shape = faces[0].shape
    freq = [np.fft.fftfreq(shape[0]), np.fft.fftfreq(shape[1]),
            np.fft.rfftfreq(shape[2])]
    lap = sum(4 * np.sin(np.pi * q) ** 2
              for q in np.meshgrid(*freq, indexing="ij"))
    lap[0, 0, 0] = 1.0

    def precondition(r):
        h = np.fft.rfftn(r) / lap
        h[0, 0, 0] = 0
        return np.fft.irfftn(h, s=shape, axes=(0, 1, 2))

    def operator(u):
        out = np.zeros(shape)
        for a in range(3):
            flux = faces[a] * (np.roll(u, -1, a) - u)
            out -= flux - np.roll(flux, 1, a)
        return out

    r = -(faces[axis] - np.roll(faces[axis], 1, axis))
    u = np.zeros(shape)
    start = np.linalg.norm(r)
    if start > 1e-13:
        z = precondition(r)
        p, rz = z.copy(), np.sum(r * z)
        for _ in range(200):
            ap = operator(p)
            alpha = rz / np.sum(p * ap)
            u += alpha * p
            r -= alpha * ap
            if np.linalg.norm(r) < 1e-9 * start:
                break
            z = precondition(r)
            new = np.sum(r * z)
            p = z + (new / rz) * p
            rz = new
        assert np.linalg.norm(r) < 1e-9 * start
    grads = [np.roll(u, -1, a) - u for a in range(3)]
    eff = np.mean(faces[axis] * (1 - grads[axis]))
    return eff, sum(np.mean(g ** 2) for g in grads)


# laminate: the coefficient must be 0 along the layers and 1 across them
nz, amp = 32, 0.01
z_node = np.arange(nz)
layer = [np.ones((4, 4, nz)) * (1 + amp * np.cos(2 * np.pi * (z_node + o) / nz))
         for o in (0, 0, 0.5)]
lam = []
for a in range(3):
    lam.append((layer[a].mean() - solve_cell(layer, a)[0])
               * layer[a].mean() / layer[a].var())
assert abs(lam[0]) < 1e-6 and abs(lam[1]) < 1e-6 and abs(lam[2] - 1) < 1e-3

# random isotropic two-phase structure: smooth Gaussian field, cut at a level
n, smooth, fill = 48, 2.0, 0.20
rng = np.random.default_rng(7)
k1, k3 = 2 * np.pi * np.fft.fftfreq(n), 2 * np.pi * np.fft.rfftfreq(n)
waves = np.meshgrid(k1, k1, k3, indexing="ij")
ghat = np.fft.rfftn(rng.standard_normal((n, n, n)))
ghat *= np.exp(-0.5 * smooth ** 2 * sum(k ** 2 for k in waves))
level = np.quantile(np.fft.irfftn(ghat, s=(n, n, n), axes=(0, 1, 2)), 1 - fill)
filler = [np.fft.irfftn(ghat * np.exp(0.5j * k), s=(n, n, n), axes=(0, 1, 2))
          > level for k in waves]
f_cell = np.mean([x.mean() for x in filler])

contrast = 0.05
coef, fluct = np.zeros(3), np.zeros(3)
for sign in (1, -1):                        # cancels the third-order term
    faces = [1 + sign * contrast * x for x in filler]
    for a in range(3):
        eff, square = solve_cell(faces, a)
        mu, va = faces[a].mean(), faces[a].var()
        coef[a] += 0.5 * (mu - eff) * mu / va
        fluct[a] += 0.5 * square * mu ** 2 / va
# directional scatter of one finite sample is about 0.015; the mean over
# the three directions is free of it to leading order
assert np.all(np.abs(coef - 1 / 3) < 0.06)
assert abs(coef.mean() - 1 / 3) < 0.01
assert abs(fluct.mean() - 1 / 3) < 0.01

# ---------- remainder bound, scanned on laminates across the layers ----------
closest = 0.0
for f in (0.001, 0.01, 0.1, 0.3, 0.5, 0.9):
    for e2 in (0.3, 0.6, 0.9, 1.1, 1.5, 1.9):
        mu = 1 - f + f * e2
        va = f * (1 - f) * (e2 - 1) ** 2
        s = max(abs(1 - mu), abs(e2 - mu)) / mu
        if s < 1:
            rest = abs(1 / ((1 - f) + f / e2) - mu + va / mu)
            bound = va / mu * s / (1 - s)
            assert rest <= bound * (1 + 1e-9) + 1e-14
            closest = max(closest, rest / bound)
assert closest > 0.9

# ---------- worked example: silica in polyethylene ----------
eps1, eps2, f = 2.3, 3.9, fill
pair, frac = [eps1, eps2], [1 - f, f]
m = (1 - f) * eps1 + f * eps2
step12 = eps2 - eps1
V = f * (1 - f) * step12 ** 2
correction = V / (3 * m)
s_ex = max(abs(eps1 - m), abs(eps2 - m)) / m
unit3 = f * (1 - f) * step12 ** 3 / m ** 2
base = weak(pair, frac)
mg = maxwell_garnett(eps1, eps2, f)
mg_swap = maxwell_garnett(eps2, eps1, 1 - f)
br, lo = bruggeman(pair, frac), looyenga(pair, frac)

faces = [eps1 + step12 * x for x in filler]
runs = [solve_cell(faces, a) for a in range(3)]
field_eps = np.mean([r[0] for r in runs])
field_rms = np.sqrt(np.mean([r[1] for r in runs]))
low = maxwell_garnett(eps1, eps2, f_cell)
high = maxwell_garnett(eps2, eps1, 1 - f_cell)
# an isotropic structure lies between the two host choices;
# 0.002 allows for the grid
assert low - 0.002 < field_eps < high + 0.002
assert abs(field_eps - base) < V / m * s_ex / (1 - s_ex)


# ---------- neglected effects ----------
def coated_dipole(core, shell, host, core_share):
    """Dipole factor of a coated sphere from its boundary conditions.
    Unknowns: core field, shell field, shell dipole/core volume, outer dipole."""
    p = core_share
    matrix = np.array([[1, -1, 1, 0],
                       [core, -shell, -2 * shell, 0],
                       [0, 1, -p, 1],
                       [0, shell, 2 * shell * p, -2 * host]], float)
    return np.linalg.solve(matrix, np.array([0, 0, 1, host], float))[3]


assert abs(coated_dipole(eps2, 80.0, eps1, 1.0)
           - (eps2 - eps1) / (eps2 + 2 * eps1)) < 1e-12
water, eps_water = 0.005, 80.0
x = (f + water) * coated_dipole(eps2, eps_water, eps1, f / (f + water))
wet = eps1 * (1 + 2 * x) / (1 - x)

void = 0.01
porous = bruggeman([eps1, eps2, 1.0],
                   [(1 - f) * (1 - void), f * (1 - void), void])
across = 1 / ((1 - f) / eps1 + f / eps2)

heating, expansion = 50.0, 6e-4
swell = 1 + expansion * heating
y = (eps1 - 1) / (eps1 + 2) / swell
eps1_hot = (1 + 2 * y) / (1 - y)
f_hot = f / (f + (1 - f) * swell)
hot = weak([eps1_hot, eps2], [1 - f_hot, f_hot])

sig1, sig2 = 1e-15, 1e-12
sig_dc = maxwell_garnett(sig1, sig2, f)


def complex_mix(omega):
    return maxwell_garnett(eps1 - 1j * sig1 / (omega * epsilon_0),
                           eps2 - 1j * sig2 / (omega * epsilon_0), f)


def relaxation_loss(omega):
    return -complex_mix(omega).imag - sig_dc / (omega * epsilon_0)


omega_mw = ((sig2 * (1 - f) + sig1 * (2 + f))
            / (epsilon_0 * (eps2 * (1 - f) + eps1 * (2 + f))))
peak = minimize_scalar(lambda q: -relaxation_loss(10 ** q), bounds=(-5, 1),
                       method="bounded", options={"xatol": 1e-8})
assert abs(10 ** peak.x / omega_mw - 1) < 1e-3
eps_slow = complex_mix(omega_mw * 1e-3).real
shift50 = abs(complex_mix(2 * np.pi * 50).real - mg)

# ---------- output ----------
print("FIELD SOLUTION, WEAK CONTRAST")
show("grid points per edge", n, "1", 0)
show("permittivity step / host permittivity", contrast, "1", 2)
show("filler fraction in cell", f_cell)
for name, value in zip("xyz", coef):
    show(f"coefficient of V/m, field along {name}", value)
show("coefficient, mean of directions", coef.mean())
show("mean square field fluctuation * m^2/V", fluct.mean())
show("laminate coefficient along layers", abs(lam[0]))
show("laminate coefficient across layers", lam[2])
show("largest remainder/bound on laminates", closest)
print("EXAMPLE: SILICA IN POLYETHYLENE")
show("host permittivity", eps1, "1", 1)
show("filler permittivity", eps2, "1", 1)
show("filler fraction", f, "1", 2)
show("mean m", m)
show("variance V", V)
show("correction V/(3m)", correction)
show("weak-contrast permittivity", base)
show("s = max|delta|/m", s_ex)
show("remainder bound", V / m * s_ex / (1 - s_ex))
show("third-order term, Maxwell Garnett", unit3 * (1 - 4 * f) / 9, "1", 5)
show("third-order term, swapped host", unit3 * (3 - 4 * f) / 9, "1", 5)
show("third-order term, Bruggeman", unit3 * (1 - 2 * f) / 9, "1", 5)
show("third-order term, Looyenga", unit3 * (1 - 2 * f) * 5 / 27, "1", 5)
show("Maxwell Garnett, polymer host", mg)
show("Maxwell Garnett, silica host", mg_swap)
show("Bruggeman", br)
show("Looyenga", lo)
show("field solution, random structure", field_eps)
show("rms field fluctuation, formula", 100 * np.sqrt(V / 3) / m, "%", 1)
show("rms field fluctuation, field solution", 100 * field_rms, "%", 1)
print("STRONG CONTRAST: ALUMINA FILLER, SAME FRACTION")
eps_al = 9.8
m_al = (1 - f) * eps1 + f * eps_al
show("filler permittivity", eps_al, "1", 1)
show("s = max|delta|/m", (eps_al - m_al) / m_al, "1", 3)
show("weak-contrast formula", weak([eps1, eps_al], frac), "1", 3)
show("Maxwell Garnett, polymer host", maxwell_garnett(eps1, eps_al, f), "1", 3)
show("Bruggeman", bruggeman([eps1, eps_al], frac), "1", 3)
show("Looyenga", looyenga([eps1, eps_al], frac), "1", 3)
print("NEGLECTED EFFECTS, SILICA EXAMPLE")
show(f"non-conducting water shell {100*water:.1f} vol%, eps {eps_water:.0f}: change",
     wet - mg)
show(f"spherical air voids {100*void:.0f} vol%: change", porous - br)
show("full layering, field along layers", m)
show("full layering, field across layers", across)
show(f"heating {heating:.0f} K, expansion {expansion:.0e}/K: change",
     hot - base)
print(f"conductivities host, filler: {sig1:.0e}, {sig2:.0e} [S/m]")
show("Maxwell-Wagner frequency, Maxwell Garnett", 1e3 * omega_mw / (2 * np.pi), "mHz", 3)
show("permittivity far below it, Maxwell Garnett", eps_slow, "1", 3)
print(f"conduction shift of permittivity at 50 Hz, dry composite: {shift50:.1e} [1]")
print("verified")
```

It prints:

```
FIELD SOLUTION, WEAK CONTRAST
grid points per edge: 48 [1]
permittivity step / host permittivity: 0.05 [1]
filler fraction in cell: 0.1998 [1]
coefficient of V/m, field along x: 0.3506 [1]
coefficient of V/m, field along y: 0.3351 [1]
coefficient of V/m, field along z: 0.3137 [1]
coefficient, mean of directions: 0.3331 [1]
mean square field fluctuation * m^2/V: 0.3334 [1]
laminate coefficient along layers: 0.0000 [1]
laminate coefficient across layers: 1.0000 [1]
largest remainder/bound on laminates: 0.9989 [1]
EXAMPLE: SILICA IN POLYETHYLENE
host permittivity: 2.3 [1]
filler permittivity: 3.9 [1]
filler fraction: 0.20 [1]
mean m: 2.6200 [1]
variance V: 0.4096 [1]
correction V/(3m): 0.0521 [1]
weak-contrast permittivity: 2.5679 [1]
s = max|delta|/m: 0.4885 [1]
remainder bound: 0.1493 [1]
third-order term, Maxwell Garnett: 0.00212 [1]
third-order term, swapped host: 0.02334 [1]
third-order term, Bruggeman: 0.00636 [1]
third-order term, Looyenga: 0.01061 [1]
Maxwell Garnett, polymer host: 2.5699 [1]
Maxwell Garnett, silica host: 2.5840 [1]
Bruggeman: 2.5731 [1]
Looyenga: 2.5760 [1]
field solution, random structure: 2.5745 [1]
rms field fluctuation, formula: 14.1 [%]
rms field fluctuation, field solution: 12.3 [%]
STRONG CONTRAST: ALUMINA FILLER, SAME FRACTION
filler permittivity: 9.8 [1]
s = max|delta|/m: 1.579 [1]
weak-contrast formula: 3.011 [1]
Maxwell Garnett, polymer host: 3.102 [1]
Bruggeman: 3.187 [1]
Looyenga: 3.268 [1]
NEGLECTED EFFECTS, SILICA EXAMPLE
non-conducting water shell 0.5 vol%, eps 80: change: 0.1731 [1]
spherical air voids 1 vol%: change: -0.0199 [1]
full layering, field along layers: 2.6200 [1]
full layering, field across layers: 2.5056 [1]
heating 50 K, expansion 6e-04/K: change: -0.0543 [1]
conductivities host, filler: 1e-15, 1e-12 [S/m]
Maxwell-Wagner frequency, Maxwell Garnett: 1.763 [mHz]
permittivity far below it, Maxwell Garnett: 4.012 [1]
conduction shift of permittivity at 50 Hz, dry composite: 1.8e-09 [1]
verified
```
